\section*{The Ewald surface term between vacuum and tin-foil boundaries, derived twice}

\section{A stack of charged sheets}

Hartree atomic units are used, so a charge $q$ makes the potential $q/r$. Take a stack of cells of height $c$, area $A$ and volume $V=Ac$. Each cell holds a sheet of surface charge $-\sigma$ at height $0$ and a sheet $+\sigma$ at height $d<c$, so its dipole is $M=\sigma Ad$ and $P=M/V=\sigma d/c$. A sheet makes a field $2\pi\sigma$ pointing away from it on both sides, so a pair makes the field $-4\pi\sigma$ between its sheets and none outside. In vacuum the field energy per cell is $(4\pi\sigma)^2Ad/8\pi=2\pi\sigma^2Ad$, and the mean field is $-4\pi\sigma d/c=-4\pi P$.

Close the stack between two grounded metal plates. The total potential drop vanishes, so the plates add a uniform field $+4\pi P$. The energy per cell becomes
\begin{align}
E_{\rm tf}&=\frac{A}{8\pi}\left[(4\pi P-4\pi\sigma)^2d+(4\pi P)^2(c-d)\right]\nonumber\\
&=2\pi A\left[\sigma^2d-2\sigma Pd+P^2c\right]=2\pi A\sigma^2\,\frac{d(c-d)}{c},
\end{align}
and the vacuum energy exceeds it by $2\pi A\sigma^2d^2/c=2\pi M^2/V$. If each negative sheet is paired instead with the positive sheet below it, $d\to c-d$, then $E_{\rm tf}$ is unchanged while the excess becomes $2\pi A\sigma^2(c-d)^2/c$. The interior is the same; the termination differs. The energy per cell thus has a part fixed by the periodic arrangement and a part set by the mean field that the outer surface produces.

\section{Statement}

A lattice $\{\mathbf n\}$ has cell volume $V$. The cell holds point charges $q_i$ at $\mathbf r_i$, with $\sum_iq_i=0$ and $\mathbf M=\sum_iq_i\mathbf r_i$; $\mathbf r_{ij}=\mathbf r_i-\mathbf r_j$. Whole cells are summed with a weight $w$ that equals $1$ at the origin and cuts the sum off at a size $R$:
\begin{equation}
E[w]=\frac12\sum_{ij}q_iq_j{\sum_{\mathbf n}}'\frac{w(\mathbf n/R)}{|\mathbf r_{ij}-\mathbf n|},\label{sum}
\end{equation}
the prime omitting $i=j$ at $\mathbf n=0$. In the Taylor expansion of $1/|\mathbf r_{ij}-\mathbf n|$ in $\mathbf r_{ij}$, the constant term carries $(\sum q_i)^2=0$ and the linear term carries $\sum q_iq_j\mathbf r_{ij}=0$. The quadratic term carries $\sum q_iq_jr_{ij,a}r_{ij,b}=-2M_aM_b$. For $\mathbf M\ne0$ the summand therefore falls as $n^{-3}$, its absolute sum grows as $\ln R$, and the limit may depend on the shape. For $\mathbf M=0$ the cubic term also cancels under $i\leftrightarrow j$, the summand falls at least as $n^{-5}$, and the sum converges absolutely. If the cluster fills a spherical cavity (permittivity $1$) in a linear, local dielectric $\epsilon$, and the reaction of the dielectric is added, then as $R\to\infty$
\begin{equation}
E=E_{\rm tf}+\frac{2\pi M^2}{(2\epsilon+1)V},\label{main}
\end{equation}
where $E_{\rm tf}$ is the Ewald energy with the $\mathbf G=0$ term left out. Vacuum is $\epsilon=1$ and a conductor (tin foil) is $\epsilon\to\infty$. The reaction energy is $\frac12\sum q\,\phi_{\rm R}$: if all charges are scaled by $\lambda$, the reaction potential is $\lambda\phi_{\rm R}$ by linearity, and the charging work is $\int_0^1\lambda\,d\lambda\sum q\,\phi_{\rm R}$. It is a free energy of the dielectric's response.

\section{The potential inside an ellipsoid}

Both derivations need $\Phi_S(\mathbf r)=\int_Sd^3x/|\mathbf r-\mathbf x|$ inside the ellipsoid $S$ given by $\rho\le R$, $\rho^2=\sum_ax_a^2/s_a^2$. The shell between two similar ellipsoids makes no field in its hollow. A line through an inner point cuts the shell in two segments of equal length, because this holds for concentric spheres and the affine map to ellipsoids keeps ratios of lengths along a line. A cone of solid angle $d\Omega$ contains the volume $\ell^2d\ell\,d\Omega$ at distance $\ell$, which contributes $d\ell\,d\Omega$ to the field, so opposite cones cancel. Hence $\mathbf g=\nabla\Phi_S$ at an inner point does not depend on $R$. Scaling all lengths by $\lambda$ gives $\mathbf g(\lambda\mathbf r)=\lambda\mathbf g(\mathbf r)$. Since $\Phi_S+2\pi r^2/3$ is harmonic inside, $\mathbf g$ is differentiable, and $\mathbf g(\mathbf r)=\lim_{\lambda\to0}\mathbf g(\lambda\mathbf r)/\lambda$ is linear in $\mathbf r$. Therefore, everywhere inside,
\begin{equation}
\Phi_S=\Phi_S(0)-2\pi\,\mathbf r\cdot N\mathbf r,\qquad{\rm Tr}\,N=1,\label{quad}
\end{equation}
the trace following from $\nabla^2\Phi_S=-4\pi$. The depolarization tensor $N$ depends on shape and not on size, and isotropy gives $N=1/3$ for a sphere.

A weight that depends on $\rho$ alone is a superposition of filled ellipsoids, $w(\rho)=\int_\rho^\infty[-w'(t)]\,dt$, with total weight $w(0)=1$, so it has the same second derivatives $\partial_a\partial_b\Phi(0)=-4\pi N_{ab}$. In Fourier space $\hat\Phi=4\pi\hat w/k^2$, so $N_{ab}$ is the mean of $k_ak_b/k^2$ over the normalized distribution $\hat w/(2\pi)^3$. Choose $w=\exp(-\sum x_a^2/4s_a^2)$, for which $\hat w\propto\exp(-\sum s_a^2k_a^2)$, and write $1/k^2=\int_0^\infty e^{-tk^2}dt$. Each axis gives a ratio of Gaussian integrals $s_b/\sqrt{s_b^2+t}$, and $k_a^2$ gives the variance $1/[2(s_a^2+t)]$:
\begin{equation}
N_a=\frac{s_1s_2s_3}{2}\int_0^\infty\frac{dt}{(t+s_a^2)\sqrt{(t+s_1^2)(t+s_2^2)(t+s_3^2)}}.\label{Na}
\end{equation}
For a flat disc $\hat w$ is stretched along the normal and $N_z\to1$; for a needle along $z$, $N_z\to0$. Equation \eqref{Na} gives $0.98449$ for axes $100{:}100{:}1$ and $0.000430$ for $1{:}1{:}100$.

\section{First derivation: Poisson summation and the cavity Green function}

\subsection{Vacuum}

Split $1/r={\rm erfc}(\alpha r)/r+\varphi(r)$ with $\varphi={\rm erf}(\alpha r)/r$. This $\varphi$ is the potential of a unit Gaussian charge $g\propto e^{-\alpha^2r^2}$, whose transform is $e^{-k^2/4\alpha^2}$, so $\hat\varphi=4\pi e^{-k^2/4\alpha^2}/k^2$, and $\varphi(0)=2\alpha/\sqrt\pi$. The erfc sum converges absolutely and $w\to1$ in it. For smooth $w$ apply $\sum_{\mathbf n}f(\mathbf n)=V^{-1}\sum_{\mathbf G}\hat f(\mathbf G)$ to $f(\mathbf x)=w(\mathbf x/R)\varphi(\mathbf r-\mathbf x)$. The transform of $\varphi(\mathbf r-\mathbf x)$ in $\mathbf x$ is $e^{-i\mathbf k\cdot\mathbf r}\hat\varphi(\mathbf k)$, and a product transforms into a convolution:
\begin{equation}
\hat f(\mathbf G)=\int\!\frac{d^3k}{(2\pi)^3}R^3\hat w(R\mathbf k)\,\hat\varphi(\mathbf G-\mathbf k)\,e^{-i(\mathbf G-\mathbf k)\cdot\mathbf r}.
\end{equation}
The factor $R^3\hat w(R\mathbf k)/(2\pi)^3$ tends to $\delta(\mathbf k)$. For $\mathbf G\ne0$, $\hat\varphi$ is smooth at $\mathbf G$ and $\hat f\to\hat\varphi(\mathbf G)e^{-i\mathbf G\cdot\mathbf r}$. With $S(\mathbf G)=\sum_jq_je^{i\mathbf G\cdot\mathbf r_j}$, the pair sum gives $\sum q_iq_je^{-i\mathbf G\cdot\mathbf r_{ij}}=|S|^2$. The Poisson sum includes the omitted terms $i=j$, $\mathbf n=0$, worth $\frac12\sum q_i^2\varphi(0)$, which are subtracted. These pieces make
\begin{align}
E_{\rm tf}={}&\frac12\sum_{ij}q_iq_j{\sum_{\mathbf n}}'\frac{{\rm erfc}(\alpha|\mathbf r_{ij}-\mathbf n|)}{|\mathbf r_{ij}-\mathbf n|}\nonumber\\
&+\frac{2\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\alpha^2}}{G^2}|S|^2-\frac{\alpha}{\sqrt\pi}\sum_iq_i^2.\label{ewald}
\end{align}
Moving ion $k$ by a lattice vector $\mathbf L$ relabels $\mathbf n$ in the first line and multiplies a term of $S$ by $e^{i\mathbf G\cdot\mathbf L}=1$. So $E_{\rm tf}$ does not depend on the choice of cell, whereas $\mathbf M\to\mathbf M+q_k\mathbf L$.

At $\mathbf G=0$, $\hat\varphi$ is singular and the limit must be taken after the pair sum. Here $\hat f(0)=(g*\Phi_R)(\mathbf r)$, with $\Phi_R(\mathbf r)=\int w(\mathbf x/R)\,d^3x/|\mathbf r-\mathbf x|=R^2\Phi_1(\mathbf r/R)$. The Taylor term of order $m$ scales as $R^{2-m}$. The constant is removed by neutrality, odd orders cancel under $i\leftrightarrow j$, and orders $m\ge4$ are $O(R^{-2})$. Averaging a quadratic over $g$ adds a constant, which also drops. There remains
\begin{align}
E_{\rm surf}&=\frac1{2V}\sum_{ij}q_iq_j\,(-2\pi)\,\mathbf r_{ij}\cdot N\mathbf r_{ij}\nonumber\\
&=-\frac{\pi}{V}\sum_{ij}q_iq_j\left[\mathbf r_i\cdot N\mathbf r_i+\mathbf r_j\cdot N\mathbf r_j-2\mathbf r_i\cdot N\mathbf r_j\right]\nonumber\\
&=\frac{2\pi}{V}\,\mathbf M\cdot N\mathbf M,\label{vac}
\end{align}
because the first two terms each contain a free factor $\sum q=0$. This is independent of $\alpha$, as is \eqref{sum}, so $E_{\rm tf}$ is too. The disc limit returns the $2\pi M_z^2/V$ of the stack, and the sphere gives $2\pi M^2/3V$. For $w=e^{-sx^2}$ the expansion is explicit: $\Phi=(\pi/s)^{3/2}{\rm erf}(\sqrt s\,r)/r=2\pi/s-2\pi r^2/3+O(s)$.

A sharp cutoff differs from a smooth one by cells at distance of order $R$. Replacing their sum by an integral misplaces $O(R^2)$ boundary cells of size $R^{-3}$, and the integral of the quadratic term vanishes because both weights have the same $N$. The sharp sum therefore has the same limit, with an error bounded by $O(1/R)$. For a sphere on a cubic lattice it is smaller: summed over a shell of lattice points, $\partial_a\partial_b(1/n)$ is traceless and invariant under the cubic group, hence zero. If the cell is not neutral, the constant survives and $E$ diverges as $R^2$.

\subsection{Dielectric}

Let $N_c$ cells, placed symmetrically under $\mathbf n\to-\mathbf n$, lie in a cavity of radius $a$. For $r>r'$ a unit charge at $\mathbf r'$ has the potential $\sum_lr'^lr^{-l-1}P_l(\cos\gamma)$. Add $A_lr^lP_l$ inside and write $B_lr^{-l-1}P_l$ outside. In units $a=1$, and per factor $r'^l$, continuity of $\phi$ and of $\epsilon\,\partial_r\phi$ reads
\begin{equation}
1+A_l=B_l,\qquad-(l+1)+lA_l=-\epsilon(l+1)B_l .
\end{equation}
Eliminating $B_l$ gives $A_l[l+\epsilon(l+1)]=-(l+1)(\epsilon-1)$, so
\begin{equation}
\phi_{\rm R}(\mathbf r)=-\sum_lc_l\frac{(rr')^l}{a^{2l+1}}P_l(\cos\gamma),\qquad c_l=\frac{(l+1)(\epsilon-1)}{(l+1)\epsilon+l}.
\end{equation}
For $\epsilon\to\infty$, $c_l=1$ and the series sums to the Kelvin image potential $-a/\sqrt{a^4-2a^2\mathbf r\cdot\mathbf r'+r^2r'^2}$.

Sum over all charges of the cluster and evaluate $\frac12\sum_iq_i\phi_{\rm R}(\mathbf r_i)$ on the central cell. The $l=0$ term vanishes by neutrality. For $l=1$, $rr'P_1=\mathbf r\cdot\mathbf r'$ and each cell contributes $\sum_jq_j(\mathbf r_j+\mathbf n)=\mathbf M$, which gives $-\frac12c_1N_cM^2/a^3$. For $l=2$ the source polynomial is quadratic in $\mathbf r_j+\mathbf n$: the part quadratic in $\mathbf n$ drops by neutrality, the cross part by $\sum\mathbf n=0$, and the rest scales as $N_c/a^5=O(R^{-2})$. For $l\ge3$ a neutral cell contributes at most $O(R^{l-1})$ to the moment, so the term is bounded by $R^3R^{l-1}/a^{2l+1}=R^{1-l}$. With the filling $\eta=3N_cV/4\pi a^3$, so that $N_c/a^3=4\pi\eta/3V$,
\begin{equation}
E=E_{\rm tf}+\frac{2\pi M^2}{3V}\left[1-\eta\,\frac{2(\epsilon-1)}{2\epsilon+1}\right]+\dots\label{eta}
\end{equation}
The cavity must enclose every ion, $a=R+\delta$ with $\delta$ of cell size, so $1-\eta\simeq3\delta/R\to0$. At $\eta=1$ the bracket is $[(2\epsilon+1)-(2\epsilon-2)]/(2\epsilon+1)=3/(2\epsilon+1)$, and \eqref{main} follows. A vacuum gap that scales with $R$ keeps $\eta<1$; then even a conductor leaves $(1-\eta)\,2\pi M^2/3V$.

\section{Second derivation: the cell-averaged field}

Let $\phi$ be the potential in the finite cluster and $\phi_{\rm tf}$ the Ewald potential, the derivative of \eqref{ewald} with respect to a test charge. Its real-space and $\mathbf G\ne0$ sums are periodic, and it obeys $\nabla^2\phi_{\rm tf}=-4\pi\rho$, since a neutral cell has no $\mathbf G=0$ charge. Inside the cluster both potentials have the same sources, so $\chi=\phi-\phi_{\rm tf}$ is harmonic. The energy of a cell is $\frac12\sum q_i\phi(\mathbf r_i)$ without the self-singularity, which is the same in both, so
\begin{equation}
E=E_{\rm tf}+\frac12\sum_iq_i\chi(\mathbf r_i).
\end{equation}

The function $\chi$ is nearly linear across a cell. For harmonic $u$, the mean-value theorem applied to $\nabla u$ over a ball of radius $d$ gives $\nabla u=(3/4\pi d^3)\oint u\,\hat{\mathbf n}\,dS$, hence $|\nabla u|\le3\sup|u|/d$. In vacuum, take $u=\partial_a\chi$: the singular fields of nearby ions cancel in $\chi$, and the distant cells give at most $\sum n^{-3}\sim\ln R$. For a cell at distance of order $R$ from the surface, $\partial\partial\chi=O(\ln R/R)$. Writing $\chi=\chi_0-\mathbf E\cdot\mathbf r$ and dropping $\chi_0$ by neutrality,
\begin{equation}
E=E_{\rm tf}-\tfrac12\,\mathbf M\cdot\mathbf E.\label{half}
\end{equation}

To find $\mathbf E$, average over a centred lattice cell $C$, $\bar f(\mathbf r)=V^{-1}\int_Cf(\mathbf r-\mathbf y)\,d^3y$. The average of the periodic $\phi_{\rm tf}$ is a constant, so $\mathbf E=-\nabla\bar\phi$: tin foil means zero mean field. Averaging turns each charge into $q_i1_C(\mathbf r-\mathbf r_i-\mathbf n)/V$, and the translates of $C$ tile the region $S$ of the cluster:
\begin{equation}
\bar\rho(\mathbf r)=\frac1V\sum_iq_i1_S(\mathbf r-\mathbf r_i),\qquad\bar\phi(\mathbf r)=\frac1V\sum_iq_i\Phi_S(\mathbf r-\mathbf r_i).
\end{equation}
In the interior $\bar\rho=0$. At a face with outward normal $\hat{\mathbf n}$, copy $i$ of $S$ protrudes by $\mathbf r_i\cdot\hat{\mathbf n}$, so the layer carries $\sigma=\mathbf P\cdot\hat{\mathbf n}$ with $\mathbf P=\mathbf M/V$. Replacing the stepped $S$ by the smooth ellipsoid changes a volume $O(R^2)$ acting through a kernel $O(R^{-3})$, an error $O(1/R)$ in the field. With \eqref{quad},
\begin{equation}
\bar\phi=4\pi\,\mathbf r\cdot N\mathbf P-\frac{2\pi}{V}\sum_iq_i\,\mathbf r_i\cdot N\mathbf r_i,\qquad\mathbf E=-4\pi N\mathbf P.
\end{equation}
The constant shifts the potential but not the energy of a neutral cell, and \eqref{half} reproduces \eqref{vac}, now for every interior cell.

Assume next that the dielectric touches the surface and responds to the surface charge $\sigma$, the atomic graininess and the finite thickness of the layer being neglected. Take $\mathbf P$ along a principal axis $a$ and try the vacuum potential of an effective polarization $P'$. It is continuous, harmonic on each side and decays at infinity. Its normal field is $-4\pi N_aP'n_a$ inside and jumps by $4\pi P'n_a$ to $4\pi(1-N_a)P'n_a$ outside. The condition $\epsilon E_n^{\rm out}-E_n^{\rm in}=4\pi Pn_a$ becomes $[\epsilon(1-N_a)+N_a]P'=P$ at every surface point, so the trial function is the solution, which is unique for $\epsilon>0$. Then
\begin{align}
E_a&=-\frac{4\pi N_aP_a}{\epsilon+N_a(1-\epsilon)},\\
E_{\rm surf}&=\frac{2\pi}{V}\sum_a\frac{N_aM_a^2}{\epsilon+N_a(1-\epsilon)}.\label{ell}
\end{align}
For $N_a=1/3$ the factor is $1/(3\epsilon+1-\epsilon)=1/(2\epsilon+1)$, which is \eqref{main}. For any $N_a<1$ the term vanishes as $\epsilon\to\infty$. At $N_a=1$ it is $2\pi M_a^2/V$ for every finite $\epsilon$: the limits do not commute, and the disc is screened when $\epsilon(1-N_a)\gg1$, as were the sheets between grounded plates.

The surface term is extensive because $\sigma$ spread over an area $R^2$ is a charge of order $R^2$ with energy of order $R^4/R=R^3$. For shapes other than ellipsoids $N$ may vary with position. In a cube polarized along $z$, a face of charge $\pm P$ makes $E_z=-P\Omega$, with $\Omega$ the solid angle it subtends, so $N_{zz}=(\Omega_++\Omega_-)/4\pi$. This is $1/3$ at the centre, where each face subtends $4\pi/6$, and changes along the $z$ axis. On the body diagonals threefold symmetry and ${\rm Tr}\,N=1$ keep $N_{zz}=1/3$, and the off-diagonal elements of $N$ change instead.

\section{What each derivation assumes}

Both require a neutral cell, summation by whole cells and a linear local dielectric. The first needs only the second derivatives $-4\pi N_{ab}$ of $\Phi$ at the central cell; the second needs the quadratic law \eqref{quad} throughout the ellipsoid, to make the mean field uniform. The first defines $E_{\rm tf}$ by the explicit formula \eqref{ewald}, needs a smooth weight with a separate bound for sharp ones, and treats the dielectric through the full Green function acting on discrete charges. It therefore controls the finite-size terms, $1-\eta=O(1/R)$ and the $O(R^{-2})$ multipoles, but its dielectric part is tied to a sphere and to the central cell. The second uses of $E_{\rm tf}$ only that it is $\frac12\sum q_i\phi_{\rm tf}(\mathbf r_i)$ with $\phi_{\rm tf}$ periodic and obeying Poisson's equation, handles sharp cutoffs directly, and holds for any interior cell, which identifies the result with the free energy per cell of the whole cluster up to surface corrections. It covers ellipsoids, at the price of an assumption: the dielectric sees the smoothed surface with $\eta=1$. For the central cell of a sphere, \eqref{eta} justifies that assumption. For a cell displaced by a distance of order $R$ the $l=2$ term, $N_c/a^5$ times the displacement, is already $O(1/R)$, so \eqref{eta} does not give its finite-size correction; for such cells and for other ellipsoids the assumption is not derived here and remains a macroscopic premise.

\section{Worked example: the fluorite lattice}

Take point ions $+2,-1,-1$ on the CaF$_2$ structure with a round model cube edge of $10$ bohr, roughly the size of the real crystal, so $V=10^3/4=250$ bohr$^3$. The model leaves out repulsion, ionic polarization and covalency; the digits below serve to compare sums with formulas. With Ca at the origin and one F at $(2.5,2.5,2.5)$ bohr, the second F may be put at $-(2.5,2.5,2.5)$, $(2.5,2.5,-2.5)$ or $(2.5,-2.5,2.5)$, which differ by lattice vectors. These cells A, B, C have $\mathbf M=0$, $-(5,5,0)$ and $-(5,0,5)$ $e\,$bohr. All give $E_{\rm tf}=-1.163658$ Ha ($-31.66$ eV), or $-5.038785$ Ha\,bohr divided by the Ca--F distance $4.330127$ bohr.

In vacuum, cell A gives $E_{\rm tf}$ by direct summation over a sphere, a prolate and an oblate spheroid alike. For B and C in a sphere, $2\pi\cdot50/(3\cdot250)=0.418879$ Ha ($11.40$ eV), so $E=-0.744779$ Ha ($-20.27$ eV). In spheroids the prefactor is $2\pi\cdot25/250=0.628319$ Ha; B takes $2N_x$ and C takes $N_x+N_z$. For axes $1{:}1{:}2$, $N_x=0.413218$ and $N_z=0.173564$, which gives $0.519265$ Ha for B and $0.368686$ Ha for C. For $3{:}3{:}1$, $N_x=0.182306$ and $N_z=0.635389$ give $0.229092$ and $0.513773$ Ha. The numerical check asserts these against erfc-edged direct sums within $10^{-8}$ Ha, as it does for an off-centre cell in a sphere and for a triclinic cell in a tilted ellipsoid. Gaussian weights give $-0.744798$, $-0.744794$, $-0.744788$ Ha as $s$ is halved; the deviations from the limit are not yet proportional to $s$, and removing the $s$ and $s^2$ terms gives $-0.744779$ Ha.

In a cube of half-edge $120$ bohr, a B cell at $z=50$ bohr has $N_{zz}=0.37600$. On the $z$ axis symmetry gives $N_{xy}=0$ and $N_{xx}=N_{yy}=0.31200$, so the term is $0.628319\times0.62400=0.39207$ Ha against $0.41888$ Ha at the centre. The direct sums lie $0.00011$ Ha below both values; that this is the fourth-order Taylor term is a conjecture.

In cells B and C the dipole comes from the termination. A true distortion produces the same term: moving Ca in cell A by $0.2$ bohr gives $M_z=0.4$ and $2\pi\cdot0.16/750=0.00134041$ Ha, equal to the direct sum minus Ewald.

For cell B in a sphere, \eqref{main} is $1.256637/(2\epsilon+1)$ Ha: $0.251327$, $0.114240$ and $0.007805$ Ha for model values $\epsilon=2,5,80$. At $\epsilon=5$ a collocation solution of the boundary problem gives $E/P=-1.1423973=-4\pi/11$, and \eqref{half} gives $\frac12(50/250)(1.1423973)=0.114240$ Ha ($3.11$ eV). For the prolate spheroid at $\epsilon=5$ the denominators $5-4N_a$ are $3.347128$ and $4.305744$, the factors $0.123454$ and $0.040310$, and \eqref{ell} gives $0.15514$ Ha for B and $0.10290$ Ha for C; there the field factors are tested by collocation, not by a lattice sum.

Explicit sharply cut spherical clusters of cell B converge slowly for $\epsilon>1$, as \eqref{eta} requires; in vacuum, where $\eta$ drops out, both sizes below already give $-0.744779$ Ha. At $R=120$ bohr ($28897$ cells, $a=125.330$ bohr) $\eta=0.87607$, and at $R=240$ bohr ($231477$ cells, $a=245.330$ bohr) $\eta=0.93564$. In tin foil, $0.418879\times0.12393=0.05191$ Ha plus the $l=2$ part $-0.00022$ gives the computed $0.05169$ Ha, and $0.418879\times0.06436=0.02696$ less $0.00006$ gives $0.02690$ Ha. The $l=2$ parts, $-0.000219$ and $-0.000061$ Ha, stand in the ratio $3.6$ that $N_c/a^5\propto\eta/a^2$ predicts. Extrapolation in $1/R$ leaves $2(0.02690)-0.05169=0.00211$ Ha where the limit is zero, $0.5\%$ of the vacuum term. Of this, $0.418879\,(2\times0.06436-0.12393)=0.00201$ Ha arises because $1-\eta$ is not purely $\propto1/R$, and $0.00010$ Ha from the $l=2$ parts.

\section*{Numbers as computed}
\begin{verbatim}
N_z disc 100:100:1 = 0.98449; needle 1:1:100 = 0.000430
triclinic test: direct-Ewald = 0.190253130 Ha, formula = 0.190253130 Ha
a = 10.0 bohr, V = 250.0 bohr^3, r0(Ca-F) = 4.330127 bohr
E_tf = -1.16365752 Ha = -31.6647 eV per cell; -E_tf*r0 = 5.038785 Ha bohr
cell A: M = [0. 0. 0.] e bohr, M^2 = 0.000 e^2 bohr^2
cell B: M = [-5. -5.  0.] e bohr, M^2 = 50.000 e^2 bohr^2
cell C: M = [-5.  0. -5.] e bohr, M^2 = 50.000 e^2 bohr^2
sphere: N_x = 0.333333, N_z = 0.333333
  cell A: direct = -1.16365752 Ha, surface formula = 0.00000000 Ha
  cell B: direct = -0.74477850 Ha, surface formula = 0.41887902 Ha
  cell C: direct = -0.74477850 Ha, surface formula = 0.41887902 Ha
prolate 1:1:2: N_x = 0.413218, N_z = 0.173564
  cell A: direct = -1.16365752 Ha, surface formula = 0.00000000 Ha
  cell B: direct = -0.64439247 Ha, surface formula = 0.51926505 Ha
  cell C: direct = -0.79497152 Ha, surface formula = 0.36868600 Ha
oblate 3:3:1: N_x = 0.182306, N_z = 0.635389
  cell A: direct = -1.16365752 Ha, surface formula = 0.00000000 Ha
  cell B: direct = -0.93456561 Ha, surface formula = 0.22909192 Ha
  cell C: direct = -0.64988495 Ha, surface formula = 0.51377257 Ha
sphere R=110 bohr, cell B at (20,10,30) bohr: direct = -0.74477850 Ha
Gaussian weight s*a^2=0.08,0.04,0.02: -0.744798 -0.744794 -0.744788 Ha
  extrapolated to s=0: -0.744779 Ha
cube L=120, B at z=0 bohr: N_zz=0.33333, dE=0.41877, formula=0.41888 Ha
cube L=120, B at z=50 bohr: N_zz=0.37600, dE=0.39196, formula=0.39207 Ha
cell A, Ca moved 0.2 bohr: M_z = 0.400 e bohr, direct-Ewald = 0.00134041 Ha
sphere eps=5: E_in/P collocation = -1.1423973
prolate 1:1:2, eps=5, cell B: surface = 0.155137 Ha
prolate 1:1:2, eps=5, cell C: surface = 0.102896 Ha
R=120 bohr: Nc=28897, ac=125.330 bohr, eta=0.87607, direct=-0.744779 Ha
  Kelvin image energy = -0.367186 Ha, l=2 part = -0.000219 Ha
R=240 bohr: Nc=231477, ac=245.330 bohr, eta=0.93564, direct=-0.744779 Ha
  Kelvin image energy = -0.391979 Ha, l=2 part = -0.000061 Ha
cell B, E-E_tf (Ha): eps, R=120, R=240, 1/R extrapolation, formula, formula in eV
  eps=1: 0.41888 0.41888 0.41888 0.418879 11.3983
  eps=2: 0.27201 0.26209 0.25217 0.251327 6.8390
  eps=5: 0.15184 0.13380 0.11577 0.114240 3.1086
  eps=80: 0.05853 0.03420 0.00987 0.007805 0.2124
  eps=inf: 0.05169 0.02690 0.00211 0.000000 0.0000
cell B vacuum sphere: E = -0.74477850 Ha = -20.2665 eV
\end{verbatim}
